# Resonance frequency of an easy-axis antiferromagnet from its exchange and anisotropy fields

**Question**

I have an exercise on antiferromagnetic devices. An easy-axis antiferromagnet has an exchange field of 100 T, an anisotropy field of 0.1 T and $g=2$, and I have to find its resonance frequency with no applied field.

I know that a moment precesses at $g\mu_B B/h$, which is about 28 GHz per tesla. Putting in the anisotropy field gives 2.8 GHz, and putting in the exchange field gives 2800 GHz. In a ferromagnet the exchange field drops out of the uniform precession because all moments stay parallel. Here the two sublattices could stay antiparallel, so I would expect exchange to drop out again. Does it? If not, which field do I use, and how far can I trust the answer for a real device?

**Answer**

Exchange does not drop out, because the two sublattices cannot stay antiparallel while they precess. The frequency follows from their coupled equations of motion.

**The model and its conventions**

Let $\mathbf m_1$ and $\mathbf m_2$ be unit vectors along the two sublattice moments, which have equal size, and let $z$ be the easy axis. I take zero temperature and let each sublattice move as a whole. The energy divided by one sublattice moment is a field, in tesla:

$$e=B_E\,\mathbf m_1\cdot\mathbf m_2-\frac{B_A}{2}\left(m_{1z}^2+m_{2z}^2\right)-B_0\left(m_{1z}+m_{2z}\right).$$

Here $B_E$ is the whole exchange field that one sublattice exerts on the other, $B_A$ is the anisotropy field on an aligned sublattice, and $B_0$ is a field applied along $z$. I keep $B_0$ because it shows what a stray field does.

The field on sublattice $j$ is $\mathbf B_j=-\partial e/\partial\mathbf m_j$, so

$$\mathbf B_1=-B_E\mathbf m_2+(B_Am_{1z}+B_0)\hat{\mathbf z},\qquad
\mathbf B_2=-B_E\mathbf m_1+(B_Am_{2z}+B_0)\hat{\mathbf z}.$$

With $\gamma=g\mu_B/\hbar>0$, an electron moment obeys $\dot{\mathbf m}_j=-\gamma\,\mathbf m_j\times\mathbf B_j$.

**Small oscillations**

At rest, $\mathbf m_1=+\hat{\mathbf z}$ and $\mathbf m_2=-\hat{\mathbf z}$. A small tilt changes the $z$ components only at second order, so to first order they stay at $\pm1$. Writing $a=B_E+B_A$, the fields are

$$\mathbf B_1=(-B_Em_{2x},\,-B_Em_{2y},\,a+B_0),\qquad
\mathbf B_2=(-B_Em_{1x},\,-B_Em_{1y},\,-a+B_0).$$

The cross product for the first sublattice gives

$$\dot m_{1x}=-\gamma\left[(a+B_0)m_{1y}+B_Em_{2y}\right],\qquad
\dot m_{1y}=\gamma\left[(a+B_0)m_{1x}+B_Em_{2x}\right].$$

For the second, $m_{2z}=-1$ reverses the sign of the exchange term:

$$\dot m_{2x}=-\gamma\left[(B_0-a)m_{2y}-B_Em_{1y}\right],\qquad
\dot m_{2y}=\gamma\left[(B_0-a)m_{2x}-B_Em_{1x}\right].$$

Now combine each pair into $u_j=m_{jx}+im_{jy}$. Since $-m_y+im_x=iu$,

$$\dot u_1=i\gamma\left[(a+B_0)u_1+B_Eu_2\right],\qquad
\dot u_2=i\gamma\left[(B_0-a)u_2-B_Eu_1\right].$$

Try $u_j=U_je^{i\omega t}$ and write $w=\omega/\gamma$:

$$(w-B_0-a)U_1=B_EU_2,\qquad (w-B_0+a)U_2=-B_EU_1.$$

Multiplying the two equations and cancelling $U_1U_2$ gives $(w-B_0)^2-a^2=-B_E^2$. Therefore

$$\frac{\omega}{\gamma}=B_0\pm\Omega,\qquad
\Omega^2=a^2-B_E^2=(a-B_E)(a+B_E)=B_A(2B_E+B_A).$$

The sign of $\omega$ is the sense of rotation. At $B_0=0$ both senses have the same frequency,

$$f=\frac{g\mu_B}{h}\sqrt{B_A(2B_E+B_A)}.$$

**The numbers**

$$B_A(2B_E+B_A)=0.1\times200.1=20.01\ \mathrm{T^2},\qquad \Omega=\sqrt{20.01}=4.473\ \mathrm T,$$

$$f=27.99\ \mathrm{GHz/T}\times4.473\ \mathrm T=125.2\ \mathrm{GHz}.$$

The period is 7.99 ps and the quantum energy $hf$ is 0.518 meV.

When $B_A\ll B_E$ you can use $\sqrt{2B_EB_A}$, which here is low by only 0.03 GHz. The factor 2 depends on the definition of the exchange field. If the quoted 100 T meant the combination $2B_E$, the product would be $0.1\times100.1=10.01\ \mathrm{T^2}$ and the frequency about 89 GHz. Check the definition before using a tabulated value.

**Why exchange enters**

Set $B_0=0$ and use the sum $s=u_1+u_2$, which is the net transverse moment, and the difference $d=u_1-u_2$, which measures the tilt of the antiferromagnetic axis. Adding and subtracting the equations for $u_1$ and $u_2$ gives

$$\dot s=i\gamma B_A\,d,\qquad \dot d=i\gamma(2B_E+B_A)\,s.$$

A tilted axis feels an anisotropy torque, and this torque creates a net moment. The net moment means that the sublattices are no longer antiparallel, so exchange acts and turns the axis quickly. Differentiating the second equation and inserting the first gives $\ddot d=-\gamma^2B_A(2B_E+B_A)d$. The frequency contains the square root of a product because the small field sets the rate in one of the two coupled equations and the large field sets it in the other.

The required departure from antiparallel alignment is small. For the upper sign,

$$\frac{U_2}{U_1}=-\frac{a-\Omega}{B_E}=-\frac{100.1-4.473}{100}=-0.956,$$

so the transverse parts cancel to within about 4% of the larger one. For the lower sign the sublattices exchange roles.

In a ferromagnet, parallel moments feel no exchange torque, and the same anisotropy field alone would give your 2.80 GHz. The antiferromagnetic frequency is higher by the factor $\sqrt{2B_E/B_A+1}=44.7$. Two limits agree with this picture. If $B_E\to0$, the sublattices decouple and $f$ returns to the anisotropy value. If $B_A\to0$, nothing holds the axis and $f\to0$.

**An applied field**

A field along the easy axis splits the two modes to $\gamma(\Omega\pm B_0)$ while $B_0<\Omega$. In this model, which is symmetric about $z$, a stray field of 10 mT along the easy axis moves them by $\pm0.28$ GHz at zero temperature. The shift is smaller when the field can change the thermal sublattice moments, about $\pm0.19$ GHz at 77 K in the mean-field model below, and much smaller, about 0.01 GHz, when the 0.01 T hard axis of the next section has already split the modes.

The lower mode reaches zero at $B_0=\Omega=4.47$ T, and there the collinear state stops being stable. To see this, insert $m_{1z}\simeq1-|u_1|^2/2$ and $m_{2z}\simeq-1+|u_2|^2/2$ into the energy. Its second-order part is

$$e_2=\tfrac12(a+B_0)|u_1|^2+\tfrac12(a-B_0)|u_2|^2+B_E\,\mathrm{Re}(u_1^*u_2).$$

This is positive for every small tilt if $a-B_0>0$ and $(a+B_0)(a-B_0)>B_E^2$. The second condition is $B_0^2<\Omega^2$, and it is the stricter one. It is a local condition and does not exclude another state of lower energy at a somewhat smaller field.

**A second, hard axis**

A crystal or a strained film need not be symmetric about $z$. Add $\frac12B_H(m_{1x}^2+m_{2x}^2)$ to $e$, which makes $x$ a hard axis, and keep $B_0=0$. The extra field $-B_Hm_{jx}$ adds $\gamma B_Hd_x$ to $\dot s_y$ and $\gamma B_Hs_x$ to $\dot d_y$. The real components then separate into two pairs:

$$\dot s_y=\gamma(B_A+B_H)d_x,\quad \dot d_x=-\gamma(2B_E+B_A)s_y;$$

$$\dot s_x=-\gamma B_Ad_y,\quad \dot d_y=\gamma(2B_E+B_A+B_H)s_x.$$

Their frequencies are $\gamma\sqrt{(B_A+B_H)(2B_E+B_A)}$ and $\gamma\sqrt{B_A(2B_E+B_A+B_H)}$. With $B_H=0.01$ T they are 131.3 GHz and 125.2 GHz. The first mode swings the axis towards $x$, so $B_H$ adds to the small field $B_A$. In the second, $B_H$ adds to the large field $2B_E$ and hardly matters.

**Damping and amplitude**

Gilbert damping adds $\alpha\,\mathbf m_j\times\dot{\mathbf m}_j$ to each equation of motion. To first order in the tilt this is $i\alpha\dot u_1$ for the first sublattice and $-i\alpha\dot u_2$ for the second. At $B_0=0$ the mode equations become

$$[(1-i\alpha)w-a]U_1=B_EU_2,\qquad [(1+i\alpha)w+a]U_2=-B_EU_1.$$

Multiplying them as before gives

$$(1+\alpha^2)w^2-2i\alpha a\,w-\Omega^2=0.$$

For $\alpha\ll1$ and $\alpha a\ll\Omega$, the roots are $w\simeq\pm\Omega+i\alpha a$, so the amplitude decays at the rate $\alpha\gamma a$. The full width of the power resonance at half height is twice this rate, divided by $2\pi$ to give a frequency. For a chosen $\alpha=10^{-4}$,

$$\Delta f=2\times10^{-4}\times100.1\ \mathrm T\times27.99\ \mathrm{GHz/T}=0.56\ \mathrm{GHz},$$

and $f/\Delta f\approx223$. The large exchange field multiplies the damping rate, so a small $\alpha$ matters more here than the anisotropy field would suggest.

For a planar swing of the axis, an equal mixture of the two senses of rotation, the formula also assumes a small amplitude. I integrated the full undamped equations numerically, starting from antiparallel moments tilted by $10^\circ$, and obtained 124.3 GHz. The frequency falls because the anisotropy torque grows as $\sin\theta\cos\theta$, which is less than $\theta$. A single circular mode behaves differently. With the sublattices tilted by about $\theta$ and differing in tilt by a small angle $\delta$, steady rotation requires $w\sin\theta\simeq B_E\delta$ and $w\,\delta\cos\theta\simeq2B_A\sin\theta\cos\theta$. The factor $\cos\theta$ cancels and $w^2\simeq2B_EB_A$, so a circular mode with a $10^\circ$ tilt stays at 125.2 GHz.

**Temperature**

Heating weakens both fields, and a mean-field model gives an estimate of the effect. Take spin $S=3/2$ and let $m$ be the thermal sublattice moment divided by its zero-temperature value. Assume that all exchange acts between the sublattices and none within one. In mean field the exchange field is then $B_Em$, and $m$ must reproduce itself as the thermal average $\langle S_n\rangle/S$ along the moment axis $n$. Near the ordering temperature $m$ is small, and the average over the spin levels is

$$\langle S_n\rangle\simeq\frac{S(S+1)}{3}\,\frac{g\mu_BB_Em}{k_BT}.$$

Setting this equal to $Sm$ gives

$$T_N=\frac{g\mu_BB_E(S+1)}{3k_B}=112\ \mathrm K.$$

Exchange within a sublattice exerts no torque in uniform precession and leaves the zero-temperature frequency unchanged, but it adds to $B_E$ in this formula, so the two fields of the exercise do not by themselves fix $T_N$.

The anisotropy also weakens. Suppose that it comes from a single-ion energy $-DS_z^2$, and let the moment axis make an angle $\theta$ with $z$. The two directions across $n$ share $S(S+1)-\langle S_n^2\rangle$ equally, so

$$\langle S_z^2\rangle=\text{constant}+\tfrac12\left\langle3S_n^2-S(S+1)\right\rangle\cos^2\theta.$$

Let $q$ be this last average divided by its zero-temperature value. The anisotropy energy scales as $q$ and the moment as $m$, so the anisotropy field scales as $q/m$. Solving for $m$ numerically at 77 K gives $m=0.783$, an exchange field of 78.3 T and an anisotropy field of 0.0665 T. Using these in the resonance formula gives about 90 GHz, 28% below the zero-temperature value. At 10 K the estimate is still 125.2 GHz. The 77 K value depends on the assumptions: an anisotropy field proportional to $m$, as from a two-ion or dipolar coupling, would give 98 GHz, and 50 T of ferromagnetic exchange within each sublattice would raise $T_N$ to 168 K and give about 114 GHz. The estimate treats the thermal fields as constant during the motion and the anisotropy to first order. Mean field also leaves out spin waves, so it underestimates the loss of order at low temperature.

**Comparison with a real case**

The two fields are round numbers, in the regime of insulating easy-axis antiferromagnets such as Cr$_2$O$_3$. In Cr$_2$O$_3$ the exchange field is roughly a couple of hundred tesla and the anisotropy field is somewhat below 0.1 T. Cr$_2$O$_3$ orders up to slightly above room temperature. The 100 T of your exercise is low by comparison, and with $S=3/2$ and no exchange within a sublattice the mean-field model would lose its order far below room temperature. The zero-temperature result is therefore safe only well below the ordering temperature: in this model, working at 77 K already moves the answer from 125 to about 90 GHz. I have not estimated zero-point spin reduction, dipolar fields or sample shape, so the later digits of 125.2 GHz belong to the model and not to a material.
